# Porous-Silicon Lattice Expansion from the 004 X-ray Peak Separation

## Problem

A porous layer has been etched into the surface of a (001) silicon wafer. The pores leave a connected single-crystal skeleton, so the layer still diffracts as a crystal. A symmetric 004 rocking curve taken with Cu K$\alpha_1$ radiation shows two peaks. The layer peak lies 140 arcsec below the substrate peak on the axis of the incidence angle $\omega$.

The layer is pseudomorphic: its in-plane lattice spacing equals that of the substrate. It is treated as a uniform, isotropic, linearly elastic medium with Poisson ratio $\nu=0.10$. Use $\lambda=0.154059$ nm and the silicon lattice parameter $a_s=0.543102$ nm.

1. Find the perpendicular strain of the layer relative to the substrate.
2. Derive the relation between this strain and the expansion the layer would have if it were free of stress. Evaluate that expansion.
3. Find the elastic strains and the in-plane stress in the attached layer, taking a Young modulus of 30 GPa.
4. Determine how the answer changes if the layer is not fully coherent, if it is cubic instead of isotropic, or if the 140 arcsec were read on a $2\theta$ axis.
5. Estimate the errors due to the Poisson ratio, refraction, wafer bending, miscut and finite layer thickness. Take a porosity of 0.5, a layer 10 µm thick, a wafer 500 µm thick, a miscut of 0.5 degree and a beam footprint of 1 mm.

## Solution

### Three lattice parameters and two reference states

Let $a_\perp$ be the layer's lattice parameter along the surface normal, and $a_r$ its parameter when free of stress. Define

$$
m=\frac{a_\perp-a_s}{a_s},\qquad f=\frac{a_r-a_s}{a_s}.
$$

Here $m$ is the perpendicular strain relative to the substrate, and $f$ is the relaxed lattice expansion. Neither is the elastic strain of the layer, which must be measured from the layer's own stress-free state:

$$
e_\parallel=\frac{a_s-a_r}{a_r},\qquad
e_{zz}=\frac{a_\perp-a_r}{a_r}.
$$

The first expression contains $a_s$ because coherence makes the in-plane parameter of the layer equal to $a_s$. We also assume that the position of the layer peak follows the macroscopic deformation of the porous medium. This is what allows the layer's effective elastic constants to be used with a spacing measured by X-rays. The assumption concerns the long-range lattice that gives the sharp Bragg peak, and it requires the local displacements around the pores to stay small compared with the plane spacing. It does not in general describe the strain averaged over the solid alone, because the pores take up part of the deformation. (For straight pores along [001] the normal strain of the solid equals the macroscopic one, and only the in-plane strains differ.) The mean stress in the skeleton is the macroscopic stress divided by the solid fraction. With the stress, porosity and dense-silicon stiffnesses used below, attachment strains the solid on average by about $-3.0\times10^{-4}$ in the plane and $2.3\times10^{-4}$ along the normal, whereas the macroscopic values are $-8.06\times10^{-4}$ and $1.79\times10^{-4}$.

### 1. From peak separation to perpendicular strain

The 004 planes are parallel to the surface and have spacing $a_s/4$ in the substrate. Bragg's law, $2d\sin\theta=\lambda$, gives

$$
\sin\theta_B=\frac{2\lambda}{a_s}
=\frac{2(0.154059)}{0.543102}=0.56733,
\qquad \theta_B=34.564^\circ .
$$

Let $\Delta\theta$ be the substrate Bragg angle minus the layer Bragg angle. The 004 planes of layer and substrate are taken as parallel, so each peak appears when $\omega$ equals its own Bragg angle, and the separation in $\omega$ is $\Delta\theta$, provided the detector accepts both diffracted beams, which leave 280 arcsec apart in $2\theta$. It is positive here. For the layer, $\sin(\theta_B-\Delta\theta)=2\lambda/a_\perp$. Dividing the substrate equation by the layer equation removes the explicit wavelength, which then enters only through $\theta_B$:

$$
\frac{a_\perp}{a_s}=\frac{\sin\theta_B}{\sin(\theta_B-\Delta\theta)},
\qquad
m=\frac{\sin\theta_B}{\sin(\theta_B-\Delta\theta)}-1 .
$$

A smaller layer angle makes the denominator smaller, so $m>0$: the layer is expanded along the normal.

For a small separation, write $c=\cot\theta_B$ and keep terms through second order:

$$
\sin(\theta_B-\Delta\theta)
=\sin\theta_B(\cos\Delta\theta-c\sin\Delta\theta)
\simeq\sin\theta_B\left(1-c\,\Delta\theta-\tfrac12\Delta\theta^2\right).
$$

With $x=c\,\Delta\theta+\Delta\theta^2/2$, the expansion $1/(1-x)\simeq1+x+x^2$ gives

$$
m\simeq c\,\Delta\theta+\left(\tfrac12+c^2\right)\Delta\theta^2 .
$$

The angle must be in radians: 140 arcsec is $6.7874\times10^{-4}$ rad. Since $c=1.4515$,

$$
m_{\rm linear}=(1.4515)(6.7874\times10^{-4})
=9.852\times10^{-4}.
$$

The second-order term adds about $0.012\times10^{-4}$, in agreement with the full Bragg ratio,

$$
m=9.864\times10^{-4}.
$$

The linear formula is therefore low by 0.12% of $m$, which is much less than the errors estimated below.

### 2. From perpendicular strain to relaxed expansion

The layer is held in its plane but its top surface is free. In a thin uniform layer the normal stress $\sigma_{zz}$ therefore vanishes, while the two in-plane stresses have a common value $\sigma$. Hooke's law gives

$$
e_\parallel=\frac{\sigma-\nu\sigma}{E}=\frac{1-\nu}{E}\sigma,
\qquad
e_{zz}=-\frac{\nu(\sigma+\sigma)}{E}=-\frac{2\nu}{E}\sigma .
$$

Eliminating $\sigma$,

$$
e_{zz}=-k\,e_\parallel,\qquad k=\frac{2\nu}{1-\nu}.
$$

Now insert the definitions of the elastic strains and multiply by $a_r$:

$$
a_\perp-a_r=-k(a_s-a_r)=k(a_r-a_s).
$$

Division by $a_s$ turns the left side into $m-f$ and the right side into $kf$. Hence

$$
m=(1+k)f=\left(1+\frac{2\nu}{1-\nu}\right)f
=\frac{1+\nu}{1-\nu}f,
$$

and the required relation is

$$
\boxed{f=\frac{1-\nu}{1+\nu}\,m}.
$$

Once Hooke's law is written with strains measured from $a_r$, no further small-strain approximation enters this step.

For $\nu=0.10$ the factor is $0.90/1.10=0.8182$, so

$$
f=(0.8182)(9.864\times10^{-4})
=8.07\times10^{-4}=0.081\%.
$$

The measured perpendicular strain is 22% larger than the relaxed expansion. The free layer would be larger than the substrate in every direction. Attachment compresses it in the plane, and the Poisson effect adds further expansion along the normal.

Two limits show the role of $\nu$. If $\nu=0$, in-plane compression has no effect on the normal spacing and $f=m$. If $\nu\to1/2$, the formula gives $f\to m/3$. This is the small-strain result for a material that keeps its volume: $a_\perp a_s^2=a_r^3$ implies $1+m=(1+f)^3\simeq1+3f$.

### 3. Strains and stress in the attached layer

The lattice parameters are

$$
a_\perp=a_s(1+m)=0.543638\ \text{nm},\qquad
a_r=a_s(1+f)=0.543540\ \text{nm}.
$$

Since $a_r=a_s(1+f)$, the in-plane elastic strain is

$$
e_\parallel=\frac{1}{1+f}-1=-\frac{f}{1+f}
=-8.06\times10^{-4}.
$$

The normal elastic strain follows from $k=0.20/0.90=0.222$:

$$
e_{zz}=(0.222)(8.06\times10^{-4})=1.79\times10^{-4}.
$$

To leading order $m=f+e_{zz}$. Most of the peak separation thus comes from the expansion of the stress-free lattice, and the rest from the elastic response to attachment.

The stress follows from the in-plane form of Hooke's law:

$$
\sigma=\frac{E}{1-\nu}e_\parallel
=\frac{30\ \text{GPa}}{0.90}(-8.06\times10^{-4})
=-26.9\ \text{MPa}.
$$

The negative sign means compression. This is force per total cross-sectional area, pores included, not the local stress in the skeleton.

As a check in the forward direction, $a_r$ was taken as given and the isotropic elastic energy was minimized at fixed in-plane strain to find $a_\perp$. Waves scattered by 20,000 planes were then summed, separately for the substrate and layer spacings. The two intensity maxima were 140.0000 arcsec apart. This confirms the conversion within its assumptions; it does not test whether a real layer satisfies them.

### 4. Three changes of assumption

**Partial coherence.** Let a fraction $R$ of the in-plane mismatch be relaxed, so that the layer's in-plane parameter is $a_s+R(a_r-a_s)$. Its in-plane elastic strain becomes

$$
e_\parallel=\frac{a_s+R(a_r-a_s)-a_r}{a_r}
=-(1-R)\frac{a_r-a_s}{a_r}.
$$

Using $e_{zz}=-ke_\parallel$ as before,

$$
m=f+k(1-R)f,\qquad
f=\frac{m}{1+k(1-R)} .
$$

For $R=0$ this returns the pseudomorphic result. For $R=1$ it gives $f=m=9.86\times10^{-4}$. The 004 reflection measures only the normal spacing and cannot distinguish these cases. A reflection from planes inclined to the surface, which also depends on the in-plane spacing, is needed to test coherence.

**Cubic elasticity.** For a cubic (001) layer, the free-surface condition is

$$
0=\sigma_{zz}=2C_{12}e_\parallel+C_{11}e_{zz},
\qquad k=\frac{2C_{12}}{C_{11}}.
$$

To express this through a Poisson ratio, pull the crystal along [001] with its sides free. Then $e_{xx}=e_{yy}=-\nu e_{zz}$, and zero side stress requires

$$
0=-\nu(C_{11}+C_{12})e_{zz}+C_{12}e_{zz},
\qquad \nu=\frac{C_{12}}{C_{11}+C_{12}}.
$$

It follows that $1-\nu=C_{11}/(C_{11}+C_{12})$ and $2\nu/(1-\nu)=2C_{12}/C_{11}$. The isotropic formula thus remains valid for a cubic (001) layer, provided $\nu$ is the value for a pull along [001].

Columnar pores can make the layer's elastic response tetragonal. The same free-surface argument then gives $k=2C_{13}/C_{33}$. A pull along [001] now gives $\nu=C_{13}/(C_{11}+C_{12})$, for which $2\nu/(1-\nu)=2C_{13}/(C_{11}+C_{12}-C_{13})$. This generally differs from $k$, so a single Poisson ratio, even one measured along [001], need not give the right conversion. For perfectly straight pores, a pull along [001] strains the solid uniformly, so this $\nu$ keeps the dense-silicon value 0.278 at any porosity and would give $f=5.6\times10^{-4}$. For regular square arrays of such pores at porosity near 0.5, with the dense-silicon stiffnesses used below, $k$ is instead about 0.39 to 0.46, which gives $f$ between $6.8\times10^{-4}$ and $7.1\times10^{-4}$ if the stress-free expansion is the same in all directions. With such pores the stress-free expansion itself may also differ between the plane, $f_\parallel$, and the normal, $f_\perp$. To first order $m=f_\perp+kf_\parallel$, and the 004 reflection alone cannot separate the two. The relation $m=(1+k)f$ requires them to be equal.

**Angle axis.** In a symmetric coupled scan, a change $\Delta\theta$ in the Bragg angle changes $2\theta$ by $2\Delta\theta$. If the 140 arcsec were a separation in $2\theta$, the correct $\Delta\theta$ would be 70 arcsec. The relaxed expansion would then be $4.03\times10^{-4}$, about half the result above.

### 5. How accurate is the result?

**Poisson ratio and peak reading.** At fixed $m$, differentiation gives

$$
\frac{df}{d\nu}
=m\frac{-(1+\nu)-(1-\nu)}{(1+\nu)^2}
=-\frac{2m}{(1+\nu)^2}
=-1.63\times10^{-3}.
$$

For $\nu=0.05$ and $0.15$, the expansion is $8.92\times10^{-4}$ and $7.29\times10^{-4}$: an uncertainty of 0.05 in $\nu$ moves $f$ by about 10%. By comparison, each arcsecond of error in the separation moves $f$ by $5.8\times10^{-6}$, or about 0.7%.

**Refraction.** The X-ray refractive index is $1-\delta$. Let $\theta$ be the angle given by the uncorrected Bragg law and $\theta_{\rm ext}$ the angle observed outside. The wavevector component parallel to the surface is conserved. Inside the crystal, the normal component must equal half the reciprocal-lattice vector, so to first order in $\delta$

$$
\sin^2\theta_{\rm ext}-2\delta=\sin^2\theta .
$$

Writing $\theta_{\rm ext}=\theta+s$ and linearizing gives $s\sin2\theta=2\delta$, hence

$$
s=\frac{2\delta}{\sin2\theta}.
$$

For dense silicon, the electron density gives $\delta=7.44\times10^{-6}$ when dispersion corrections are omitted. The midpoint of the substrate's reflection curve is shifted upward by 3.29 arcsec. Conservation of the parallel component through flat interfaces means that the porous layer above does not alter this shift.

At porosity 0.5 the layer has half the mean electron density, and its peak shifts by half as much. Refraction therefore contributes 1.64 arcsec to the observed separation. Removing it lowers $f$ to $7.98\times10^{-4}$, a change of $-1.2\%$. A dispersion correction of about 0.25 electron per atom would raise $\delta$ to $7.58\times10^{-6}$, the substrate shift to 3.35 arcsec and the contribution to 1.67 arcsec, giving $7.97\times10^{-4}$. These shifts refer to the midpoints of the curves. For $\sigma$ polarization the substrate curve has a full width at half maximum of about 3.6 arcsec and is skewed by absorption, with its maximum about 1.6 arcsec below its midpoint. A separation read between the maxima with an ideally collimated beam would then contain only about 0.2 arcsec of excess; for an unpolarized beam it would contain about 1.5 arcsec. With instrumental broadening of 4 to 10 arcsec, the excess between maxima is again close to 1.6 arcsec.

**Wafer bending.** The compressed layer pushes outward on the wafer and bends it. Let $h$ and $h_s$ be the layer and wafer thicknesses, and $M_s$ the biaxial modulus of the wafer. For $h\ll h_s$, force balance gives a mean wafer strain $|\sigma|h/(M_sh_s)$. Moment balance about the wafer's mid-plane reads

$$
\frac{M_s\kappa h_s^3}{12}=|\sigma|h\frac{h_s}{2},
\qquad
\kappa=\frac{6|\sigma|h}{M_sh_s^2},
$$

where $\kappa$ is the curvature. At the top of the wafer, bending adds $\kappa h_s/2=3|\sigma|h/(M_sh_s)$ to the mean strain. The total is

$$
\varepsilon=\frac{4|\sigma|h}{M_sh_s}.
$$

For the dense silicon of the wafer we assume the input values $C_{11}=166$ GPa and $C_{12}=64$ GPa. They give $M_s=C_{11}+C_{12}-2C_{12}^2/C_{11}\simeq181$ GPa. The balance with finite layer thickness retained, and with $h_s=500$ µm taken as the dense silicon below the layer, gives $\varepsilon=1.19\times10^{-5}$ and a bending radius of 27.8 m. If the 500 µm include the layer, so that $h_s=490$ µm, the strain is 2% larger and the radius is 26.7 m.

This stretch reduces the normal spacing of the substrate by the fraction $k_s\varepsilon$, and that of the layer by $k\varepsilon$. With $k_s=2C_{12}/C_{11}=0.771$ and $k=0.222$, the apparent perpendicular strain rises by

$$
(k_s-k)\varepsilon=6.5\times10^{-6},
$$

which is 0.7% of $m$. This estimate uses the substrate strain at the interface. Correcting for it lowers $f$ by nearly the same fraction, in the same direction as the refraction correction.

Curvature also changes the incidence angle of a parallel beam across its footprint. The spread is 1 mm divided by 27.8 m, or 7.4 arcsec. It broadens both peaks. The relative shift it causes is negligible: the two reflections come from depths roughly 10 µm apart, a ray moves sideways by about 15 µm between them, and on this radius that is about 0.1 arcsec.

**Miscut.** Let the surface normal be inclined by $\phi$ to [001]. Coherence preserves the component of the reciprocal-lattice vector $\mathbf G$ parallel to the interface. For an isotropic layer the normal component, $G\cos\phi$, is divided by $1+m$. Its change is approximately $-mG\cos\phi$, and the part of this change perpendicular to $\mathbf G$ has size $mG\cos\phi\sin\phi$. The layer planes therefore tilt relative to the substrate planes by

$$
\alpha\simeq m\phi .
$$

For $\phi=0.5$ degree, $\alpha=1.78$ arcsec, or 1.3% of the separation. When the miscut lies in the plane of incidence, this tilt adds to or subtracts from the separation. Turning the wafer by 180 degrees about its normal reverses the sign, so the mean of the two separations removes the effect to this order.

**Finite thickness.** The phase difference between waves from adjacent planes is $4\pi d\sin\theta/\lambda$. Moving from the maximum to the first zero of a sum over $N$ planes changes this phase by $2\pi/N$. With $t=Nd$,

$$
\frac{4\pi d\cos\theta}{\lambda}\,\delta\theta=\frac{2\pi}{N},
\qquad
\delta\theta=\frac{\lambda}{2t\cos\theta}.
$$

For 10 µm this is 1.93 arcsec, far smaller than 140 arcsec. Finite thickness does not prevent the peaks from being resolved here. The estimate omits absorption, lattice disorder and the instrument's own broadening. It also assumes that each photon scatters once. For an ordered skeleton of porosity 0.5 the 004 extinction depth in $\sigma$ polarization is about 7 µm for the amplitude (3.6 µm for the intensity), less than the layer thickness, and multiple scattering raises the full width at half maximum from 1.7 to about 2.7 arcsec. The peaks remain well resolved.

### Comparison with a real porous layer

The porosity, thickness and modulus are rough values for a mesoporous layer of the kind formed by anodizing heavily doped p-type silicon in hydrofluoric acid. The pores of such layers tend to run along [001], so the isotropic model is only an approximation for them. Heavy boron doping also contracts the substrate, by roughly $5\times10^{-5}$ per $10^{19}$ cm$^{-3}$. At that concentration $a_\perp$ and $a_r$ fall by about $3\times10^{-5}$ nm, while $f$, being relative to the substrate, changes by less than 0.1% up to $10^{20}$ cm$^{-3}$. Of the inputs that determine $f$, the Poisson ratio is the least secure: it stands for the factor $k$, which depends on pore shape as well as porosity. Using the dense-silicon value, $C_{12}/(C_{11}+C_{12})=0.278$ with the stiffnesses assumed above, would reduce $f$ to $5.57\times10^{-4}$, or 31% below the result for $\nu=0.10$.

Real layers can also depart from uniformity in depth. The layer peak then represents a distribution of spacings, and a single $f$ is at best an average. If a gradient displaced the chosen peak position by 10 arcsec, for example, the inferred expansion would change by about $5.8\times10^{-5}$, or 7%. Oxidation or drying can change the lattice between etching and measurement, so the result describes the layer in its state during the scan.

With $\nu=0.10$ taken as known, the ideal-model answers are $m=9.86\times10^{-4}$ and $f=8.07\times10^{-4}$. For a real layer known to be coherent, uniform in depth and equally expanded in all directions, with the effective Poisson ratio $k/(2+k)$ known to be $0.10\pm0.05$, $f=(8\pm1)\times10^{-4}$ is a more suitable statement of precision. If the Poisson ratio may lie anywhere between zero and the dense-silicon value, or the coherence is in doubt, $f$ spans $5.6\times10^{-4}$ to $9.9\times10^{-4}$.

## Computed results

```
wavelength, Cu K-alpha1: 0.154059 nm
substrate lattice parameter a_s: 0.543102 nm
004 plane spacing of substrate: 0.135776 nm
peak separation: 140 arcsec
peak separation: 6.7874e-04 rad
Poisson ratio of layer: 0.10
sin theta_B: 0.56733
Bragg angle theta_B: 34.564 degree
cot theta_B: 1.4515
perpendicular strain m, linear: 9.8520e-04
perpendicular strain m, exact Bragg ratio: 9.8640e-04
linear formula error: -0.12 %
factor (1-nu)/(1+nu): 0.8182
relaxed expansion f: 8.0706e-04
relaxed expansion f: 0.0807 %
excess of m over f: 22.2 %
layer parameter along normal a_perp: 0.543638 nm
relaxed layer parameter a_r: 0.543540 nm
elastic in-plane strain of layer: -8.0641e-04
elastic normal strain of layer: 1.7920e-04
separation from summed plane waves: 140.0000 arcsec
f if 140 arcsec were read in 2theta: 4.0328e-04
change of f per arcsec of separation: 5.76e-06
df/dnu: -1.630e-03
f for nu = 0.050: 8.925e-04
f for nu = 0.150: 7.291e-04
f for nu = 0.278: 5.569e-04
dense Si C11, C12, C44 (rough): 166, 64, 80 GPa
porosity (rough): 0.50
layer Young modulus (rough): 30 GPa
layer thickness: 10 um
wafer thickness: 500 um
in-plane stress of layer: -26.9 MPa
refractive decrement delta, dense Si: 7.442e-06
refraction shift of substrate peak: 3.29 arcsec
refraction part of separation: 1.64 arcsec
f corrected for refraction: 7.976e-04
refraction change of f: -1.17 %
wafer bending radius: 27.8 m
substrate strain at interface: 1.19e-05
k of substrate, k of layer: 0.771, 0.222
bending change of apparent m: 6.55e-06
bending change relative to m: 0.66 %
beam footprint: 1 mm
bending spread over footprint: 7.4 arcsec
wafer miscut: 0.5 degree
layer tilt from miscut: 1.78 arcsec
tilt relative to separation: 1.27 %
layer peak width from thickness: 1.93 arcsec
```
